# How evaporation limits the growth of a chromia scale: test program

```python
"""Chromia scale growing by diffusion and evaporating at its outer face.

Result under test: dx/dt = k/x - v with x(0) = 0 has the solution
    x(t) = (k/v) * (1 + W0(-exp(-1 - v^2 t/k))),
x = scale thickness (um), t = time (h), k = growth constant (um^2/h),
v = evaporation rate as oxide thickness per time (um/h),
W0 = principal branch of the Lambert W function.
Also tested: initial films, limits, weight change, chromium depletion.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# Rough typical inputs: chromia former, fast humid air
T = 1273.0               # K
k = 0.2                  # um^2/h
v = 0.01                 # um/h
density = 5.2            # g/cm^3, Cr2O3
mass_Cr, mass_O = 51.996, 15.999   # g/mol
alloy_molar_volume = 7.0           # cm^3/mol
D_alloy = 4.0            # um^2/h, chromium in the alloy
N_Cr = 0.25              # initial chromium mole fraction

x_limit = k / v
t_scale = k / v**2


def thickness(t):
    """Closed formula; series where rounding spoils W near its branch point."""
    tau = np.asarray(t, dtype=float) / t_scale
    s = np.sqrt(2 * tau)
    series = s - s**2 / 3 + s**3 / 36
    closed = 1 + lambertw(-np.exp(-1 - tau), 0).real
    return x_limit * np.where(tau < 1e-6, series, closed)


def thickness_from_film(t, x0):
    u0 = x0 / x_limit
    z = (u0 - 1) * np.exp(u0 - 1 - t / t_scale)
    return x_limit * (1 + lambertw(z, 0).real)


def time_by_quadrature(x):
    """Time to reach x, straight from dt = dx / (k/x - v)."""
    return quad(lambda y: y / (k - v * y), 0, x, epsabs=1e-13,
                epsrel=1e-12, limit=200)[0]


def integrate_rate(x0, times):
    """Numerical solution for x^2, which is regular at x = 0."""
    sol = solve_ivp(lambda t, z: 2 * k - 2 * v * np.sqrt(np.maximum(z, 0)),
                    (0, times[-1]), [x0**2], t_eval=times,
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return np.sqrt(sol.y[0])


# Main result against direct integration and against quadrature
times = np.array([10.0, 100.0, 500.0, 1000.0, 2000.0, 5000.0])
x_numeric = integrate_rate(0.0, times)
deviation = np.max(np.abs(thickness(times) / x_numeric - 1))
assert deviation < 1e-6
for x in (0.5, 5.0, 12.0, 19.0):
    assert abs(thickness(time_by_quadrature(x)) / x - 1) < 1e-8

# The other real branch obeys the same equation but is negative
def other_branch(t):
    return x_limit * (1 + lambertw(-np.exp(-1 - t / t_scale), -1).real)


x_other = other_branch(2000.0)
slope = (other_branch(2001.0) - other_branch(1999.0)) / 2
assert x_other < 0
assert abs(slope / (k / x_other - v) - 1) < 1e-5

# Initial films thinner and thicker than the limit
for x0 in (8.0, 40.0):
    direct = integrate_rate(x0, times)
    assert np.max(np.abs(thickness_from_film(times, x0) / direct - 1)) < 1e-6
film = 0.1  # um
film_lead = time_by_quadrature(film)
assert abs(thickness_from_film(100.0, film)
           / thickness(100.0 + film_lead) - 1) < 1e-8

# Early and late limits, using times found by quadrature
u_small = 0.01
s_small = np.sqrt(2 * time_by_quadrature(u_small * x_limit) / t_scale)
cubic = (u_small - s_small + s_small**2 / 3) / s_small**3
assert abs(cubic * 36 - 1) < 0.01
gap = 1e-3
tau_late = time_by_quadrature((1 - gap) * x_limit) / t_scale
assert abs(gap / np.exp(-1 - tau_late) - 1) < 2e-3

# Weight change: oxygen taken up minus whole Cr2O3 lost
mass_oxide = 2 * mass_Cr + 3 * mass_O
f_O = 3 * mass_O / mass_oxide
to_mg = 0.1 * density    # mg/cm^2 per um of oxide


def weight_formula(t):
    return to_mg * (f_O * thickness(t) - (1 - f_O) * v * t)


def weight_by_balance(x):
    """Integrate the weight rate divided by the thickness rate."""
    return quad(lambda y: to_mg * (f_O * k - v * y) / (k - v * y), 0, x)[0]


for t in times:
    assert abs(weight_formula(t) - weight_by_balance(thickness(t))) < 1e-6
t_peak = t_scale * (-f_O - np.log(1 - f_O))
peak = minimize_scalar(lambda x: -weight_by_balance(x), bounds=(0.1, 15),
                       method="bounded", options={"xatol": 1e-7})
assert abs(time_by_quadrature(peak.x) / t_peak - 1) < 1e-4
t_zero = brentq(lambda t: weight_formula(t), t_peak, 5 * t_scale)
assert abs(weight_by_balance(thickness(t_zero))) < 1e-7

# Chromium depletion at the alloy surface, held fixed in both methods.
# With the receding surface included, the drop at 2000 h is about 0.15
# and the surface chromium is exhausted only at about 9800 h.
oxide_molar_volume = mass_oxide / density
volume_ratio = 2 * alloy_molar_volume / oxide_molar_volume


def surface_drop(t):
    """Half-space diffusion response; s = t sin^2(a) removes singularities."""
    def integrand(a):
        return 2 * np.sqrt(t) * np.sin(a) * k / thickness(t * np.sin(a)**2)
    return (volume_ratio / np.sqrt(np.pi * D_alloy)
            * quad(integrand, 0, np.pi / 2, epsrel=1e-8)[0])


def surface_drop_by_cells(t_end, cells=400, width=2.5, steps=1500):
    """Implicit finite-volume solution of the diffusion equation."""
    grid = t_end * (np.arange(steps + 1) / steps)**2
    demand = volume_ratio * (thickness(grid) + v * grid)
    drop = np.zeros(cells)
    for i in range(steps):
        a = D_alloy * (grid[i + 1] - grid[i]) / width**2
        band = np.zeros((3, cells))
        band[0, 1:] = -a
        band[2, :-1] = -a
        band[1] = 1 + 2 * a
        band[1, 0] = band[1, -1] = 1 + a
        source = drop.copy()
        source[0] += (demand[i + 1] - demand[i]) / width
        drop = solve_banded((1, 1), band, source)
    flux = volume_ratio * k / thickness(t_end)
    return drop[0] + flux * width / (2 * D_alloy)


t_ref = 2000.0
x_ref = float(thickness(t_ref))
drop_ref = surface_drop(t_ref)
drop_cells = surface_drop_by_cells(t_ref)
# One per cent allows for the finite cells and first-order time steps
assert abs(drop_cells / drop_ref - 1) < 0.01
t_exhaust = brentq(lambda t: surface_drop(t) - N_Cr, 100.0, 20000.0)
recession = volume_ratio * (x_ref + v * t_ref)

# Temperature error through k alone
Q_growth = 250e3         # J/mol, rough
k_factor = np.exp(Q_growth / R * (1 / T - 1 / (T + 10)))
k_hot = k * k_factor
x_hot = k_hot / v * (1 + lambertw(-np.exp(-1 - v**2 * t_ref / k_hot)).real)

# Elastic energy if the scale cools without relaxing
modulus, poisson = 250e9, 0.3      # Pa, dimensionless; rough
expansion_gap, cooling = 8e-6, 950.0   # 1/K, K; rough
misfit = expansion_gap * cooling
stress = modulus * misfit / (1 - poisson)
stored = stress * misfit * x_ref * 1e-6

# Vapour pressure needed to carry the evaporating chromium away
transfer = 0.03          # m/s, rough gas mass-transfer coefficient
vapour_flux = 2 * (v * 1e-6 / 3600) / (oxide_molar_volume * 1e-6)
pressure = vapour_flux * R * T / transfer

print(f"Temperature: {T:.0f} K")
print(f"Growth constant k: {k:.2f} um^2/h = {k*1e-8/3600:.2e} cm^2/s")
print(f"Evaporation rate v: {v:.3f} um/h")
print(f"Limiting thickness k/v: {x_limit:.1f} um")
print(f"Time scale k/v^2: {t_scale:.0f} h")
print("t (h) | x (um) | sqrt(2kt) (um) | excess (%) | x+vt (um)")
for t in times:
    x = float(thickness(t))
    par = np.sqrt(2 * k * t)
    print(f"{t:.0f} | {x:.3f} | {par:.3f} | {100*(par/x-1):.1f} | {x+v*t:.2f}")
print(f"Largest relative deviation from integration: {deviation:.1e}")
print(f"Other branch at {t_ref:.0f} h: {x_other:.2f} um")
print(f"Time to 90 % of limit: {time_by_quadrature(0.9*x_limit):.0f} h")
print(f"Early cubic coefficient, numeric: {cubic:.5f}; 1/36 = {1/36:.5f}")
print(f"Oxide density: {density:.1f} g/cm^3")
print(f"Oxygen mass fraction f: {f_O:.4f}")
print(f"Weight maximum at v^2 t/k = {t_peak/t_scale:.4f}")
print(f"Weight maximum: time {t_peak:.0f} h")
print(f"Weight maximum: thickness {float(thickness(t_peak)):.2f} um")
print(f"Weight maximum: gain {weight_formula(t_peak):.3f} mg/cm^2")
print(f"Weight change back to zero: {t_zero:.0f} h")
print(f"Thickness at that time: {float(thickness(t_zero)):.2f} um")
print(f"Weight change at {t_ref:.0f} h: {weight_formula(t_ref):.2f} mg/cm^2")
print(f"Oxide molar volume: {oxide_molar_volume:.2f} cm^3/mol")
print(f"Alloy molar volume: {alloy_molar_volume:.1f} cm^3/mol")
print(f"Volume ratio r: {volume_ratio:.3f}")
print(f"Alloy diffusion coefficient: {D_alloy:.1f} um^2/h")
print(f"Initial Cr mole fraction: {N_Cr:.2f}")
print(f"Fixed-surface Cr drop at {t_ref:.0f} h, integral: {drop_ref:.3f}")
print(f"Fixed-surface Cr drop at {t_ref:.0f} h, cells: {drop_cells:.3f}")
print(f"Fixed-surface Cr exhausted at: {t_exhaust:.0f} h")
print(f"Thickness then: {float(thickness(t_exhaust)):.2f} um")
print(f"Metal recession at {t_ref:.0f} h: {recession:.1f} um")
print(f"Diffusion length sqrt(Dt): {np.sqrt(D_alloy*t_ref):.1f} um")
print(f"Initial film {film:.1f} um: time lead {film_lead:.4f} h")
print(f"Growth activation energy: {Q_growth/1e3:.0f} kJ/mol")
print(f"10 K hotter: k times {k_factor:.3f}")
print(f"10 K hotter: x at {t_ref:.0f} h = {x_hot:.2f} um")
print(f"Cooling by {cooling:.0f} K: misfit strain {misfit:.2e}")
print(f"Oxide modulus: {modulus/1e9:.0f} GPa; Poisson ratio {poisson:.1f}")
print(f"Expansion difference: {expansion_gap:.1e} 1/K")
print(f"Unrelaxed stress: {stress/1e9:.2f} GPa")
print(f"Stored energy at {t_ref:.0f} h thickness: {stored:.0f} J/m^2")
print(f"Gas mass-transfer coefficient: {transfer:.2f} m/s")
print(f"Vapour pressure needed: {pressure:.3f} Pa")
print("OK")
```

Printed output:

```
Temperature: 1273 K
Growth constant k: 0.20 um^2/h = 5.56e-13 cm^2/s
Evaporation rate v: 0.010 um/h
Limiting thickness k/v: 20.0 um
Time scale k/v^2: 2000 h
t (h) | x (um) | sqrt(2kt) (um) | excess (%) | x+vt (um)
10 | 1.934 | 2.000 | 3.4 | 2.03
100 | 5.676 | 6.325 | 11.4 | 6.68
500 | 11.024 | 14.142 | 28.3 | 16.02
1000 | 13.966 | 20.000 | 43.2 | 23.97
2000 | 16.828 | 28.284 | 68.1 | 36.83
5000 | 19.377 | 44.721 | 130.8 | 69.38
Largest relative deviation from integration: 1.8e-10
Other branch at 2000 h: -42.92 um
Time to 90 % of limit: 2805 h
Early cubic coefficient, numeric: 0.02781; 1/36 = 0.02778
Oxide density: 5.2 g/cm^3
Oxygen mass fraction f: 0.3158
Weight maximum at v^2 t/k = 0.0637
Weight maximum: time 127 h
Weight maximum: thickness 6.32 um
Weight maximum: gain 0.584 mg/cm^2
Weight change back to zero: 514 h
Thickness at that time: 11.14 um
Weight change at 2000 h: -4.35 mg/cm^2
Oxide molar volume: 29.23 cm^3/mol
Alloy molar volume: 7.0 cm^3/mol
Volume ratio r: 0.479
Alloy diffusion coefficient: 4.0 um^2/h
Initial Cr mole fraction: 0.25
Fixed-surface Cr drop at 2000 h, integral: 0.188
Fixed-surface Cr drop at 2000 h, cells: 0.188
Fixed-surface Cr exhausted at: 6105 h
Thickness then: 19.65 um
Metal recession at 2000 h: 17.6 um
Diffusion length sqrt(Dt): 89.4 um
Initial film 0.1 um: time lead 0.0251 h
Growth activation energy: 250 kJ/mol
10 K hotter: k times 1.202
10 K hotter: x at 2000 h = 19.37 um
Cooling by 950 K: misfit strain 7.60e-03
Oxide modulus: 250 GPa; Poisson ratio 0.3
Expansion difference: 8.0e-06 1/K
Unrelaxed stress: 2.71 GPa
Stored energy at 2000 h thickness: 347 J/m^2
Gas mass-transfer coefficient: 0.03 m/s
Vapour pressure needed: 0.067 Pa
OK
```
